# A Small Kohn-Sham Gap Does Not Prove a Wrong Static Permittivity

**The argument under review.** A permittivity has been computed for an insulating interlayer dielectric by density-functional theory. The objection to it runs as follows. The Kohn-Sham (KS) gap is smaller than the fundamental gap. Static response is a sum over transitions divided by transition energies. The denominators are therefore too small, the permittivity is too large, and the remedy is to shift the empty bands upward.

The first two sentences can be true while the conclusion is false. The sum with KS denominators is the response of independent KS electrons to a change of the KS potential. The permittivity requires the response of interacting electrons to an applied field, and between the two stands a kernel that the objection leaves out.

Below, permittivity means the electronic static value with clamped ions, at zero temperature and in linear response. A measured low-frequency value also contains ionic motion, which must be separated before any comparison. Hartree atomic units are used.

## Two different quantities

The fundamental gap compares ground states with different electron numbers:

$$E_g=E(N+1)+E(N-1)-2E(N).$$

The KS gap is an orbital-energy difference at fixed $N$. Even for the exact functional the two may differ; the difference $\Delta_{xc}=E_g-E_g^{KS}$ is the derivative discontinuity. A KS gap below $E_g$ is thus no evidence that the KS potential is wrong.

For the response, let $v$ be the external potential and $v_s=v+v_{Hxc}[n]$ the KS potential, which by construction yields the same density $n$. Both descriptions must give the same density change:

$$\delta n=\chi\,\delta v=\chi_s\,\delta v_s,\qquad \delta v_s=\delta v+f\,\delta n,$$

where $f=f_H+f_{xc}$ is the density derivative of $v_{Hxc}$. Writing $\delta v_s=\chi_s^{-1}\delta n$ and $\delta v=\chi^{-1}\delta n$ gives

$$\chi^{-1}=\chi_s^{-1}-f_H-f_{xc}. \tag{1}$$

The inverses act on density changes of zero total charge, since a constant potential produces no response. A nondegenerate ground state and a density reproducible by a KS potential are assumed. The KS gap enters $\chi_s$; the permittivity follows from $\chi$.

## A dielectric that can be solved

To see whether the kernel matters in practice, take a crystal whose units are two-site, two-electron Hubbard dimers. Electrons hop within a dimer but not between dimers. One dimer has

$$H=-t\sum_\sigma(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma})+U\sum_i n_{i\uparrow}n_{i\downarrow}+\frac{\delta v}{2}(n_1-n_2),$$

with $t,U>0$. Start with $\delta v=0$.

**Gaps.** One electron has lowest energy $E(1)=-t$. With three electrons, one spin fills both sites and has no net hopping energy. The single electron of the other spin contributes $-t$, and one site is always doubly occupied. Hence $E(3)=U-t$.

With two electrons, let $|c\rangle$ be the singlet with one electron on each site, and let $|i_\pm\rangle$ be the normalized sum and difference of the two doubly occupied states. Hopping takes each doubly occupied state to $-\sqrt2\,t\,|c\rangle$. The two contributions add in $|i_+\rangle$, giving $\langle c|H|i_+\rangle=-2t$, and cancel in $|i_-\rangle$, which stays an eigenstate of energy $U$. In the basis $|c\rangle,|i_+\rangle$,

$$H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E(2)=\frac{U-c}{2},\qquad c=\sqrt{U^2+16t^2}.$$

The triplets have energy zero and lie higher. Therefore

$$E_g=(U-t)+(-t)-(U-c)=c-2t.$$

The exact KS system must reproduce $n_1=n_2$, so its two site potentials are equal. Its orbital energies, up to a constant, are $\mp t$, and its gap is $2t$. Thus

$$\Delta_{xc}=c-4t>0\quad(U>0),\qquad \Delta_{xc}\simeq\frac{U^2}{8t}\quad(U\ll t).$$

The exact KS gap is too small in the sense of the objection at every positive $U$.

**Exact response.** Let $\nu=n_1-n_2$ and define $X=-d\nu/d\delta v$, a positive number. The operator $n_1-n_2$ gives zero on $|c\rangle$ and turns $|i_+\rangle$ into $2|i_-\rangle$. If $w$ is the weight of $|i_+\rangle$ in the ground state, the squared matrix element to $|i_-\rangle$ is $4w$. First-order perturbation theory with $(\delta v/2)(n_1-n_2)$ gives

$$\nu=-2\,\frac{\delta v}{2}\,\frac{4w}{\Omega},\qquad \Omega=U-E(2)=\frac{U+c}{2}.$$

The weight follows from the energy, because $U$ multiplies the ionic weight in $H$:

$$w=\frac{\partial E(2)}{\partial U}=\frac12\left(1-\frac Uc\right)=\frac{c-U}{2c}.$$

Hence

$$X=\frac{4w}{\Omega}=\frac{4(c-U)}{c(c+U)}. \tag{2}$$

The denominator $\Omega$ is an excitation energy at fixed electron number. It is not $E_g$: $\Omega-E_g=(U-\Delta_{xc})/2$. The numerator matters too, since repulsion reduces the ionic weight through which the field acts.

**KS response.** For a KS potential difference $v_s$, the orbital energies are $\mp g/2$ with $g=\sqrt{v_s^2+4t^2}$. The lower orbital has density difference $2\,d(-g/2)/dv_s=-v_s/g$, and two electrons occupy it:

$$\nu=-\frac{2v_s}{g},\qquad X_s=-\frac{d\nu}{dv_s}=\frac2g-\frac{2v_s^2}{g^3}=\frac{8t^2}{g^3}. \tag{3}$$

At $v_s=0$, $g=2t$ and $X_s=1/t$, which is also the $U=0$ value of (2).

## The missing kernel

Since $\chi=-X$ and $\chi_s=-X_s$, equation (1) becomes

$$\frac1X=\frac1{X_s}+f,\qquad f=f_H+f_x+f_c. \tag{4}$$

A positive kernel stiffens the dimer and lowers its polarizability.

The kernel can be found without computing a response. Let $F(\nu)$ be the least kinetic plus repulsion energy among states with density difference $\nu$, and $T_s(\nu)$ the same minimum at $U=0$. Minimizing $F+\delta v\,\nu/2$ gives $F'=-\delta v/2$. A second derivative gives $F''=-\tfrac12\,d\delta v/d\nu=1/(2X)$, and likewise $T_s''=1/(2X_s)$. Therefore

$$f=2\,\frac{d^2}{d\nu^2}(F-T_s).$$

The Hartree energy is $E_H=\tfrac U2(n_1^2+n_2^2)$. With $n_{1,2}=1\pm\nu/2$ it equals $U+U\nu^2/4$, so $f_H=2(U/2)=U$. For two opposite-spin electrons in one orbital, exchange cancels half of the Hartree energy, so $f_x=-U/2$. Correlation supplies the rest.

For weak repulsion, expand $1/X=\tfrac c4\,(c+U)/(c-U)$ in $U/c$:

$$\frac1X=\frac c4+\frac U2+\frac{U^2}{2c}+\dots=t+\frac U2+\frac{5U^2}{32t}+O(U^3).$$

The quadratic term collects $U^2/(32t)$ from $c/4$ and $U^2/(8t)$ from $U^2/(2c)$. Hence

$$f_{xc}=-\frac U2+\frac{5U^2}{32t}+O(U^3).$$

It is negative at small $U$: exchange removes the self-repulsion contained in $f_H$ and makes the dimer softer than the Hartree kernel alone would. For $U\gg t$, $c-U\simeq8t^2/U$, so

$$\frac1X\simeq\frac{U\cdot2U}{4\cdot8t^2/U}=\frac{U^3}{16t^2}.$$

This far exceeds $t+U$, and $f_{xc}$ is large and positive. The discontinuity is positive in both regimes while $f_{xc}$ changes sign. A KS gap below the fundamental gap therefore does not by itself tell the sign of the error made by omitting $f_{xc}$.

## From dimer to permittivity

Place the dimers along $z$, with site 1 at $+d/2$ and site 2 at $-d/2$. An electron has charge $-1$, so a field $E$ along $z$ adds potential energy $+Ez$ and $\delta v=Ed$. The induced dipole is

$$p=-\frac d2\,\nu=\frac d2\,XEd,\qquad \alpha=\frac{d^2X}{2}.$$

The dimers form a simple cubic lattice of constant $a$ and interact as point dipoles in mean field. Their finite size in this interaction and the dispersion correlation between them are left out of the model.

The field on a dimer is found by drawing a large sphere around it. Dipoles inside the sphere contribute a sum of $(3z^2-r^2)/r^5$, which vanishes because cubic symmetry makes the sums of $x^2$, $y^2$ and $z^2$ over each shell equal. The matter outside acts as a continuum: its field is the macroscopic field $E$ minus that of a uniformly polarized sphere, $-4\pi P/3$. Thus

$$E_{loc}=E+\frac{4\pi}{3}P,\qquad P=\frac{\alpha}{a^3}E_{loc}.$$

With $x=4\pi\alpha/(3a^3)$, $4\pi P/3=xE_{loc}$, so $E_{loc}=E/(1-x)$, and the permittivity along $z$, the only direction in which these dimers respond, is

$$\varepsilon=1+\frac{4\pi P}{E}=1+\frac{3x}{1-x}=\frac{1+2x}{1-x}. \tag{5}$$

The formula diverges at $x=1$, but the lattice becomes unstable earlier. At $x\simeq0.78$ the dipoles can order spontaneously in columns along $z$ that alternate in direction, a pattern with no macroscopic polarization. Equation (5) is therefore used only below that value; every case here has $x\le0.68$. In this range $\varepsilon$ grows with $X$.

In a slab normal to $z$, $E=D-4\pi P$ and $E_{loc}=D-8\pi P/3$. The explicit dipole sum over planes gives $-8.3776/a^3$ per unit dipole, in agreement with $-8\pi/3$. In a slab of 21 planes, with each dimer diagonalized in its own local field, the permittivity taken from the middle plane agrees with (5) within a relative tolerance of $10^{-4}$. Planes at the surface lack neighbours on one side and deviate from it.

## One KS gap, several permittivities

Take round model parameters $t=0.1$ hartree, $d=2$ bohr and $a=5$ bohr. At $U=0.1$ hartree, the fundamental gap of a single dimer is 0.2123 hartree and its exact KS gap is 0.2000 hartree. The kernel from the constrained search is $f=0.0691$ hartree, so

$$\frac1X=0.1000+0.0691=0.1691,\qquad \alpha=\frac{2^2}{2(0.1691)}=11.83\ \text{bohr}^3.$$

Then $x=4\pi(11.83)/(3\cdot125)=0.396$, and (5) gives $\varepsilon=1.793/0.604=2.97$. This is the model's interacting permittivity, obtained from a dimer KS system whose gap is below the dimer's fundamental gap. No gap correction has been made, and none is missing.

The gaps compared here belong to a single dimer. In a crystal, an added electron or hole would also polarize the neighbouring dimers and lower the fundamental gap, possibly below the KS gap. The effect is not small: at $U=0.1$ the two nearest neighbours along $z$ alone, each in the field $1/a^2$ of a point charge, lower the energy by about $\alpha/a^4=0.019$ hartree per added charge, or 0.038 hartree for electron and hole together, about three times the dimer's discontinuity of 0.012 hartree. The model contains no such charge-dipole term. The gap argument is therefore made for the dimer, and the lattice serves only to turn its polarizability into a permittivity.

Now keep that KS system and change the kernel. The random-phase approximation (RPA) sets $f=U$, so $1/X=t+U$. Hartree plus exchange, with both electrons kept in the same orbital, sets $f=U/2$, so $1/X=t+U/2$; by symmetry its self-consistent KS gap is also $2t$. For $U>2t$ this approximation also has a spin-polarized solution of lower energy and a different gap, which is not used here.

Applied to the dimer, the remedy proposed in the objection raises the antibonding orbital by the dimer's $\Delta_{xc}$ and leaves the orbitals unchanged. From (3) at $v_s=0$, $X_s=2/g$; replacing $g$ by $E_g$ and keeping the RPA kernel gives

$$\frac1X=\frac{E_g}{2}+U=t+U+\frac{\Delta_{xc}}2. \tag{6}$$

The resulting permittivities are:

| $U$ (hartree) | interacting | RPA | RPA, opened gap | Hartree + exchange |
|---|---|---|---|---|
| 0.1 | 2.97 | 2.51 | 2.45 | 3.42 |
| 0.2 | 1.89 | 1.86 | 1.78 | 2.51 |
| 0.4 | 1.27 | 1.46 | 1.39 | 1.86 |

At $U=0.1$, the RPA value is already too small, by about 15% of the interacting value. Opening the gap lowers it further, to about 18% below. At $U=0.2$, the dimer's KS gap is 19% below its fundamental gap, yet the RPA permittivity is only 1.5% too small. The reason is visible in the kernel: $f_x=-0.1000$ and $f_c=0.0927$ hartree nearly cancel, leaving $f_{xc}=-0.0073$ hartree. Opening the gap increases the error to about 6%. At $U=0.4$, $f_{xc}=0.3243$ hartree, RPA is too large by about 16%, and opening the gap reduces the error to about 10%. It helps there but does not cure.

These outcomes follow from (4) and (6). The interacting $1/X$ exceeds the RPA value by $f_{xc}$; after the shift, the remaining difference is $f_{xc}-\Delta_{xc}/2$. The shift brings $1/X$ closer to the interacting value when

$$\left|f_{xc}-\frac{\Delta_{xc}}2\right|<|f_{xc}|,\qquad\text{that is, when } f_{xc}>\frac{\Delta_{xc}}4,$$

as squaring both sides shows for $\Delta_{xc}>0$. The three values of $f_{xc}$ are $-0.0309$, $-0.0073$ and $0.3243$ hartree, against $\Delta_{xc}/4=0.003$, $0.012$ and $0.041$ hartree. The condition fails in the first two cases and holds in the third.

The last column carries the converse warning. Hartree plus exchange has the exact KS gap of this dimer, but its permittivity is too large by about 15%, 33% and 47% in the three cases. The right KS gap does not certify the response. With this kernel the shift gives $1/X=E_g/2+U/2$, and the same argument shows that it brings $1/X$ closer when $f_c>\Delta_{xc}/4$. The values $f_c=0.0191$, $0.0927$ and $0.5243$ hartree satisfy this in all three cases. The permittivities fall to 3.26, 2.28 and 1.64, closer to the interacting values but still too large. Whether the shift helps thus depends on which part of the kernel is missing. Dropping the kernel inside the dimer altogether gives $1/X=t$ and $\varepsilon=7.10$ for all three $U$, although the electrostatic interaction between dimers is kept. It is not the plain sum over independent transitions, which would also drop the local field between dimers. That sum is $1+4\pi d^2/(a^3g)$. With the KS gap $g=2t$ it gives 3.01 for all three $U$; with $g=E_g$ it gives 2.89, 2.63 and 2.10, against the interacting 2.97, 1.89 and 1.27. For the plain sum, the shift thus worsens the first value and improves the other two, which remain far too large.

## When symmetry does not fix the KS potential

In the symmetric dimer the KS gap is independent of $U$, which might seem to make the example special. An asymmetric dimer removes this feature. For $U=0.2$ and an external potential difference of 0.10 hartree, the interacting density has $\nu=-0.3567$. The KS potential difference that reproduces it is 0.0362 hartree. Equation (3) then gives

$$g=\sqrt{0.0362^2+0.2^2}=0.2033,\qquad \frac1{X_s}=\frac{g^3}{8t^2}=0.1050,$$

both in hartree. The fundamental gap is 0.2411 hartree, so the KS gap is again too small. The constrained search at this density gives $f=0.1551$ hartree, and

$$0.1050+0.1551=0.2601\ \text{hartree},$$

which is the inverse response found by differentiating the interacting density. At a potential difference of 0.30 hartree the KS gap is 0.2498 and the fundamental gap 0.2594 hartree. There $1/X_s=0.1949$ and $f=0.0684$ hartree add up to the interacting 0.2632 hartree within rounding. In this more ionic dimer the discontinuity is smaller and the kernel weaker, but omitting the kernel would still make $X$ too large by the factor $0.2632/0.1949=1.35$.

## A connected solid

In the dimer crystal the kernel acts inside separate units. In a connected periodic solid, the long-wavelength limit adds a condition on the kernel. It can be seen with one macroscopic component, of wavevector $q$, and one local-field component, of wavevector near $G$. For an insulator take, at small $q$,

$$\chi_s=-\begin{pmatrix}\beta q^2&wq\\wq&b\end{pmatrix},\qquad \beta b>w^2,$$

where the inequality holds because a static potential lowers the KS ground-state energy to second order. Let $\phi$ be the total macroscopic electrostatic potential energy, applied plus induced, and let $n_0,n_1$ be the induced density components. The local-field component feels $K=4\pi/G^2+f_{11}$, where $f_{11}$ is the xc kernel element at $G$.

First let all xc elements stay finite as $q\to0$. Since $n_1=O(q)$ and $n_0=O(q^2)$, the potentials are $u_0=\phi+O(q)$ and $u_1=Kn_1+O(q^2)$. The second row of $\chi_s$ gives

$$n_1=-wq\phi-bKn_1\quad\Rightarrow\quad n_1=-\frac{wq\phi}{1+bK}.$$

Inserting this in the first row gives

$$n_0=-\beta q^2\phi-wqKn_1=-Bq^2\phi,\qquad B=\beta-\frac{w^2K}{1+bK}.$$

The applied part of the potential is $\phi-(4\pi/q^2)n_0$. The permittivity is the ratio of applied to total potential:

$$\varepsilon=1-\frac{4\pi}{q^2}\frac{n_0}{\phi}=1+4\pi B.$$

The macroscopic element $f_{00}$ has dropped out. A finite kernel changes $\varepsilon$ through the local fields in $K$.

If instead $f_{00}$ contains $-A/q^2$, while the off-diagonal xc element stays finite, then $u_0=\phi-An_0/q^2$ to leading order. Replacing $\phi$ by $u_0$ in the density response gives

$$\frac{n_0}{q^2}=-B\left(\phi-\frac{An_0}{q^2}\right)\quad\Rightarrow\quad \varepsilon=1+\frac{4\pi B}{1-AB},\qquad AB<1.$$

The singular term has a simple meaning. The electron density change is $n_0=iqP$, so the xc potential is $-An_0/q^2=-iAP/q$. The force on an electron is $-iq$ times this, or $-AP$, the same as from an electric field $AP$. For $A>0$ this field supports the polarization; for $A<0$ it opposes it and lowers $\varepsilon$, so that a functional lacking the field would give too large a value. The model does not fix the sign. In a macroscopic field $E$, $P=B(E+AP)$; at $AB=1$ the polarization would sustain itself without $E$, which is why $AB<1$ is required. As $q\to0$ at fixed $P$, $n_0$ vanishes although $P$ does not. A functional of the local density and its gradient, whose kernel stays finite, therefore cannot produce this xc field. A functional that also uses the kinetic-energy density is different: a term proportional to $T_s$ contributes a multiple of $\chi_s^{-1}$ to the kernel, and the head of $\chi_s^{-1}$ diverges as $1/q^2$. Its off-diagonal elements diverge too, as $1/q$, so the formula above, derived for a finite off-diagonal element, does not apply to such a term.

For model values $\beta=0.1$, $w=0.15$, $b=0.4$ and $G=1.5$, inversion of the full matrix at small $q$ gives $\varepsilon=1.768$ without an xc kernel. A finite kernel with $f_{11}=-1$ gives 1.799, and adding a head with $A=2$ gives 1.916. All three share the same $\chi_s$; only the kernel differs. These parameters show the mechanism; they do not estimate its size in a particular dielectric.

## What would support the objection

The computed permittivity may still be wrong, but the evidence has to concern the response. For an approximate functional applied to the dimer, subtracting (4) from its approximate counterpart gives

$$\frac1{X^{app}}-\frac1X=\left(\frac1{X_s^{app}}-\frac1{X_s}\right)+(f^{app}-f).$$

The first bracket compares the approximate KS response with the exact KS response, not with one built on the fundamental gap. The second compares kernels. The two errors may add or cancel, and a gap comparison with $E_g$ determines neither.

A KS gap that closes in a material known to insulate is a more serious matter. The insulating form $\beta q^2$ is then no longer assured, and if bands overlap at the Fermi level, the calculation describes a metallic response. Short of that, the objection should be replaced by specific questions. Was the kernel of the functional included, either explicitly or through a self-consistent calculation in a finite field? Were local fields converged? Is there reason to expect a substantial macroscopic xc field that the functional lacks? Does an independent calculation of the interacting response disagree? A rigid shift of the empty bands answers none of these, and in two of the three symmetric dimer crystals above, a shift by the dimer's discontinuity moves the RPA permittivity away from the interacting value, while the same shift moves the Hartree-plus-exchange value toward it in all three without reaching it. The shift helps when the unshifted response is too large by a sufficient margin, and the gap alone does not tell whether that is so. The dimers do not show which case a real dielectric falls into. The numerical output below gives the kernel parts and permittivities on which this assessment rests.

## Numbers as computed

```
hopping t = 0.100 hartree
site distance d = 2.0 bohr, lattice constant a = 5.0 bohr
dipole sum, own plane = -9.0336 (units 1/a^3)
dipole sum, next plane = 0.3275 (units 1/a^3)
dipole sum, all planes = -8.3776; -8 pi/3 = -8.3776
exact KS gap, symmetric dimer = 0.2000 hartree
--- U = 0.100 hartree ---
fundamental gap = 0.2123, discontinuity = 0.0123 hartree
1/X = 0.1691, 1/X_s = 0.1000, f = 0.0691 hartree
f_H = 0.1000, f_x = -0.0500, f_c = 0.0191 hartree
f_xc = -0.0309 hartree
polarizability: exact = 11.828, RPA = 10.000 bohr^3
permittivity: exact response = 2.9699, slab = 2.9699
permittivity: no intradimer kernel = 7.0966
permittivity: RPA = 2.5120, RPA with opened gap = 2.4451
permittivity: Hartree plus exchange = 3.4230
--- U = 0.200 hartree ---
fundamental gap = 0.2472, discontinuity = 0.0472 hartree
1/X = 0.2927, 1/X_s = 0.1000, f = 0.1927 hartree
f_H = 0.2000, f_x = -0.1000, f_c = 0.0927 hartree
f_xc = -0.0073 hartree
polarizability: exact = 6.833, RPA = 6.667 bohr^3
permittivity: exact response = 1.8909, slab = 1.8909
permittivity: no intradimer kernel = 7.0966
permittivity: RPA = 1.8630, RPA with opened gap = 1.7836
permittivity: Hartree plus exchange = 2.5120
--- U = 0.400 hartree ---
fundamental gap = 0.3657, discontinuity = 0.1657 hartree
1/X = 0.8243, 1/X_s = 0.1000, f = 0.7243 hartree
f_H = 0.4000, f_x = -0.2000, f_c = 0.5243 hartree
f_xc = 0.3243 hartree
polarizability: exact = 2.426, RPA = 4.000 bohr^3
permittivity: exact response = 1.2655, slab = 1.2655
permittivity: no intradimer kernel = 7.0966
permittivity: RPA = 1.4644, RPA with opened gap = 1.3898
permittivity: Hartree plus exchange = 1.8630
--- asymmetric dimers, U = 0.200 hartree ---
dv = 0.10 hartree: dn = -0.3567, KS dv = 0.0362 hartree
  KS gap = 0.2033, fundamental gap = 0.2411 hartree
  1/X = 0.2601, 1/X_s = 0.1050, f = 0.1551 hartree
dv = 0.30 hartree: dn = -1.1983, KS dv = 0.1497 hartree
  KS gap = 0.2498, fundamental gap = 0.2594 hartree
  1/X = 0.2632, 1/X_s = 0.1949, f = 0.0684 hartree
--- periodic two-plane-wave model ---
beta = 0.1, w = 0.15, b = 0.4, G = 1.5 (atomic units)
permittivity, no xc kernel = 1.7684
permittivity, finite kernel, body element -1 = 1.7992
permittivity, same plus head -2/q^2 = 1.9157
```
